# Bracketed solution of Wagner's front equation and the enrichment of internal precipitates: test program

```python
"""Internal oxidation of a dilute alloy A-B with mobile solute B.

Result under test: the front lies at depth 2*gamma*sqrt(D_O*t), where
    r = exp(gamma^2) erf(gamma) / (sqrt(phi) erfcx(u)),  u = gamma*sqrt(phi),
and the precipitated solute divided by the original solute content is
    alpha = 1 / (sqrt(pi) u erfcx(u)).
Symbols: r = N_s/(nu*N_0); N_s surface oxygen mole fraction; N_0 original
solute mole fraction; nu oxygen atoms per solute atom in the oxide;
phi = D_O/D_B; erfcx(u) = exp(u^2) erfc(u); q = r*phi.
"""
import math
import numpy as np
import mpmath as mp
from scipy.special import erf, erfcx
from scipy.integrate import quad
from scipy.optimize import brentq


def log_front_function(gamma, phi):
    u = gamma * math.sqrt(phi)
    return (gamma**2 + math.log(erf(gamma)) - 0.5 * math.log(phi)
            - math.log(erfcx(u)))


def front_bracket(r, phi):
    b = 1 / math.sqrt(math.pi * phi)
    s = r * math.exp(-r / 2)
    low = s / (b + math.sqrt(b * b + 2 * s))
    high = min(math.sqrt(r / 2), r * math.sqrt(math.pi * phi) / 2)
    return low, high


def solve_front(r, phi, log_width=1e-13):
    """Bisection in ln(gamma); returns the root and the number of halvings."""
    low, high = front_bracket(r, phi)
    left, right = math.log(low), math.log(high)
    target = math.log(r)
    halvings = 0
    while right - left > log_width:
        middle = 0.5 * (left + right)
        if log_front_function(math.exp(middle), phi) < target:
            left = middle
        else:
            right = middle
        halvings += 1
    return math.exp(0.5 * (left + right)), halvings


def enrichment(gamma, phi):
    u = gamma * math.sqrt(phi)
    return 1 / (math.sqrt(math.pi) * u * erfcx(u))


def alpha_of(r, phi):
    return enrichment(solve_front(r, phi)[0], phi)


# Bounds on erfcx, on a wide range of arguments
u_grid = np.logspace(-3, 3, 400)
root_pi = math.sqrt(math.pi)
assert np.all(erfcx(u_grid) > 1 / (1 + root_pi * u_grid))
assert np.all(erfcx(u_grid) < np.minimum(1, 1 / (root_pi * u_grid)))

# The bracket encloses the root, and the front function rises with gamma
for r_test in (1e-6, 1e-4, 1e-2, 0.3, 3.0):
    for phi_test in (1e-2, 1.0, 1e2, 1e4, 1e8):
        low, high = front_bracket(r_test, phi_test)
        assert 0 < low < high
        assert log_front_function(low, phi_test) < math.log(r_test)
        assert log_front_function(high, phi_test) > math.log(r_test)
        values = [log_front_function(g, phi_test)
                  for g in np.logspace(-5, 0.5, 60)]
        assert np.all(np.diff(values) > 0)

# Flux laws from high-precision derivatives of the concentration profiles.
# Length unit 2*sqrt(D_O*t), D_O = 1, so t = 1/4 and front speed = 2*gamma.
mp.mp.dps = 50
for r_test, phi_test in ((1.5e-4, 1e2), (1.5e-4, 1e4), (1.5e-4, 1e7),
                         (0.5, 4.0), (2.0, 0.1)):
    gamma_test = solve_front(r_test, phi_test)[0]
    g = mp.mpf(gamma_test)
    root_phi = mp.sqrt(phi_test)
    oxygen = lambda x: r_test * (1 - mp.erf(x) / mp.erf(g))
    solute = lambda x: 1 - mp.erfc(x * root_phi) / mp.erfc(g * root_phi)
    oxygen_flux = -mp.diff(oxygen, g)
    solute_flux = mp.diff(solute, g) / phi_test
    assert abs(oxygen_flux / solute_flux - 1) < 1e-10
    alpha_test = enrichment(gamma_test, phi_test)
    assert abs(solute_flux / (2 * g) / alpha_test - 1) < 1e-10
    # The excess in the precipitates equals the depletion ahead of the front
    u = gamma_test * math.sqrt(phi_test)
    depletion = quad(lambda z: erfcx(z) * math.exp(u * u - z * z) / erfcx(u),
                     u, u + 20 / (1 + u), epsabs=1e-13, epsrel=1e-11,
                     limit=200)[0]
    assert abs(depletion / (u * (alpha_test - 1)) - 1) < 1e-7


def simulate(r, phi, cells=900, step_number=0.4, steps=100000):
    """Fixed-grid diffusion with instantaneous reaction, D_O = cell = 1.

    w = (oxygen - nu*solute)/(nu*N_0) is unchanged by the reaction:
    positive where oxygen is left over, negative where solute is left over.
    """
    w = -np.ones(cells)
    w[0] = r
    solute_history = np.zeros(cells)
    for _ in range(steps):
        minus_solute = np.minimum(w, 0)
        solute_history -= minus_solute
        potential = w + (1 / phi - 1) * minus_solute
        w[1:-1] += step_number * (potential[2:] - 2 * potential[1:-1]
                                  + potential[:-2])
    minus_solute = np.minimum(w, 0)
    potential = w + (1 / phi - 1) * minus_solute
    last = np.flatnonzero(w > 0)[-1]
    front = last + potential[last] / (potential[last] - potential[last + 1])
    deposit = np.zeros(cells)
    deposit[1:-1] = (1 + step_number / phi
                     * (solute_history[2:] - 2 * solute_history[1:-1]
                        + solute_history[:-2]) + minus_solute[1:-1])
    gamma = front / (2 * math.sqrt(step_number * steps))
    return gamma, front, deposit


sim_r, sim_phi = 0.5, 4.0
sim_gamma, sim_front, deposit = simulate(sim_r, sim_phi)
sim_end = int(sim_front) - 10
sim_middle = (40 + sim_end) // 2
sim_alpha = deposit[40:sim_end].mean()
formula_gamma = solve_front(sim_r, sim_phi)[0]
formula_alpha = enrichment(formula_gamma, sim_phi)
# One-percent tolerances allow for the finite cell width near the front
assert abs(sim_gamma / formula_gamma - 1) < 0.01
assert abs(sim_alpha / formula_alpha - 1) < 0.01
assert abs(deposit[40:sim_middle].mean()
           / deposit[sim_middle:sim_end].mean() - 1) < 0.01

# Trends, limits, and dependence on q alone when r is small
for r_test in (1e-4, 0.1, 2.0):
    alphas = [alpha_of(r_test, p) for p in np.logspace(-1, 7, 40)]
    assert np.all(np.diff(alphas) < 0) and min(alphas) > 1
assert abs((alpha_of(1e-4, 1e7) - 1) * 1e3 - 1) < 5e-3
assert abs(alpha_of(1e-4, 10.0) * math.pi * 1e-3 / 2 - 1) < 5e-3
for factor in (0.5, 2.0):
    assert abs(alpha_of(1.5e-4 * factor, 1e4)
               / alpha_of(1.5e-4, 1e4 * factor) - 1) < 1e-3

# Worked example: rough typical values for silicon in ferritic iron
temperature = 1123.0          # K
solute_0 = 0.01               # mole fraction
oxygen_surface = 3e-6         # mole fraction
D_oxygen = 1e-6               # cm2/s
D_solute = 1e-10              # cm2/s
nu = 2.0
duration = 3600.0             # s
volume_ratio = 3.8            # oxide volume per Si / metal volume per atom
solubility_product = 1e-21    # N_Si * N_O^2, mole fractions
half_thickness = 150.0        # micrometres
critical_fraction = 0.30      # rough marker for an external scale


def depth_um(gamma, diffusivity=D_oxygen):
    return 2 * gamma * math.sqrt(diffusivity * duration) * 1e4


def oxide_fraction(alpha, content=solute_0):
    p = alpha * content
    return p * volume_ratio / (p * volume_ratio + 1 - p)


r = oxygen_surface / (nu * solute_0)
phi = D_oxygen / D_solute
low, high = front_bracket(r, phi)
gamma, halvings = solve_front(r, phi)
u = gamma * math.sqrt(phi)
alpha = enrichment(gamma, phi)
fraction = oxide_fraction(alpha)
gamma_fixed = brentq(lambda g: root_pi * g * math.exp(g * g) * erf(g) - r,
                     1e-8, 1.0, xtol=1e-15)
assert abs(gamma / math.sqrt(r / (2 * alpha)) - 1) < 1e-3
assert abs(solve_front(r, 1e12)[0] / gamma_fixed - 1) < 1e-6

print(f"Simulation test: r = {sim_r}, phi = {sim_phi}")
print(f"  gamma: simulation {sim_gamma:.4f}, formula {formula_gamma:.4f}")
print(f"  alpha: simulation {sim_alpha:.4f}, formula {formula_alpha:.4f}")
print("Example inputs (rough), Si in ferritic iron")
print(f"  temperature = {temperature:.0f} K, time = {duration:.0f} s")
print(f"  N_0 = {solute_0}, N_s = {oxygen_surface:.1e}, nu = {nu:.0f}")
print(f"  D_O = {D_oxygen:.1e}, D_Si = {D_solute:.1e} cm2/s")
print(f"  oxide/metal volume ratio = {volume_ratio}")
print(f"  r = {r:.3e}, phi = {phi:.1e}, q = {r * phi:.3f}")
print("Root finding")
print(f"  bracket for gamma = {low:.6e} to {high:.6e}")
print(f"  halvings = {halvings}, final width in ln(gamma) < 1e-13")
print(f"  gamma = {gamma:.8e}, u = {u:.6f}")
print(f"  erfcx(u) = {erfcx(u):.6f}")
print(f"  exp(u^2) overflows above u = "
      f"{math.sqrt(math.log(np.finfo(float).max)):.2f}")
print("Main results")
print(f"  alpha = {alpha:.4f}, excess = {100 * (alpha - 1):.2f} %")
print(f"  precipitated Si = {100 * alpha * solute_0:.3f} at.%")
print(f"  oxide volume fraction = {fraction:.4f}")
print(f"  front depth = {depth_um(gamma):.3f} um")
print(f"  depth if Si were immobile = {depth_um(gamma_fixed):.3f} um")

print("Sweep at fixed r and D_O")
print("  phi      gamma       u        alpha     excess/%  f_ox    depth/um")
for phi_row in (1e2, 1e3, 3e3, 1e4, 3e4, 1e5, 1e6, 1e7):
    g_row = solve_front(r, phi_row)[0]
    a_row = enrichment(g_row, phi_row)
    print(f"  {phi_row:.0e}  {g_row:.4e}  {g_row * math.sqrt(phi_row):7.4f}"
          f"  {a_row:8.4f}  {100 * (a_row - 1):8.3f}"
          f"  {oxide_fraction(a_row):.4f}  {depth_um(g_row):.3f}")

log_phi_limit = brentq(lambda y: oxide_fraction(alpha_of(r, 10**y))
                       - critical_fraction, 2, 4)
solute_limit = brentq(lambda n: oxide_fraction(
    alpha_of(oxygen_surface / (nu * n), phi), n) - critical_fraction,
    0.01, 0.1)
print(f"Oxide fraction reaches {critical_fraction:.2f} (rough marker)")
print(f"  at phi = {10**log_phi_limit:.0f} for the example's Si content")
print(f"  at N_0 = {100 * solute_limit:.2f} at.% for the example's phi")

print("Sizes of neglected effects")
blocked_alpha = alpha
for _ in range(50):
    open_area = 1 - oxide_fraction(blocked_alpha)
    blocked_gamma = solve_front(r * open_area, phi)[0]
    blocked_alpha = enrichment(blocked_gamma, phi)
print(f"  oxide blocks area: alpha = {blocked_alpha:.4f}, "
      f"depth = {depth_um(blocked_gamma):.3f} um")
fast_gamma = solve_front(2 * r, phi)[0]
print(f"  oxygen transport doubled: alpha = {enrichment(fast_gamma, phi):.4f}, "
      f"depth = {depth_um(fast_gamma):.3f} um")
silicate_gamma = solve_front(r / 2, phi)[0]
print(f"  all fayalite, nu = 4: alpha = {enrichment(silicate_gamma, phi):.4f}, "
      f"depth = {depth_um(silicate_gamma):.3f} um")
front_oxygen = (nu * solubility_product / phi) ** (1 / 3)
front_solute = phi * front_oxygen / nu
print(f"  rough solubility product = {solubility_product:.1e}")
print(f"  dissolved O at front / N_s = "
      f"{100 * front_oxygen / oxygen_surface:.2f} %")
print(f"  dissolved Si at front / N_0 = "
      f"{100 * front_solute / solute_0:.2f} %")
print(f"  zone swelling = "
      f"{100 * alpha * solute_0 * (volume_ratio - 1):.2f} % by volume")
solute_length = math.sqrt(D_solute * duration) * 1e4
midplane_loss = mp.erfc(half_thickness / (2 * solute_length)) / mp.erfc(u)
print(f"  sqrt(D_Si t) = {solute_length:.2f} um, "
      f"half sheet = {half_thickness:.0f} um")
print(f"  relative Si loss at mid-sheet = {mp.nstr(midplane_loss, 2)}")
print("every check passed")
```

Output:

```
Simulation test: r = 0.5, phi = 4.0
  gamma: simulation 0.3939, formula 0.3939
  alpha: simulation 1.4517, formula 1.4517
Example inputs (rough), Si in ferritic iron
  temperature = 1123 K, time = 3600 s
  N_0 = 0.01, N_s = 3.0e-06, nu = 2
  D_O = 1.0e-06, D_Si = 1.0e-10 cm2/s
  oxide/metal volume ratio = 3.8
  r = 1.500e-04, phi = 1.0e+04, q = 1.500
Root finding
  bracket for gamma = 6.286858e-03 to 8.660254e-03
  halvings = 42, final width in ln(gamma) < 1e-13
  gamma = 6.99420026e-03, u = 0.699420
  erfcx(u) = 0.526158
  exp(u^2) overflows above u = 26.64
Main results
  alpha = 1.5331, excess = 53.31 %
  precipitated Si = 1.533 at.%
  oxide volume fraction = 0.0559
  front depth = 8.393 um
  depth if Si were immobile = 10.392 um
Sweep at fixed r and D_O
  phi      gamma       u        alpha     excess/%  f_ox    depth/um
  1e+02  1.3099e-03   0.0131   43.7093  4270.930  0.7469  1.572
  1e+03  3.7014e-03   0.1170    5.4743   447.428  0.1804  4.442
  3e+03  5.3764e-03   0.2945    2.5946   159.463  0.0919  6.452
  1e+04  6.9942e-03   0.6994    1.5331    53.310  0.0559  8.393
  3e+04  7.9187e-03   1.3716    1.1960    19.602  0.0440  9.502
  1e+05  8.3985e-03   2.6558    1.0632     6.325  0.0392  10.078
  1e+06  8.6315e-03   8.6315    1.0066     0.662  0.0372  10.358
  1e+07  8.6572e-03  27.3763    1.0007     0.067  0.0370  10.389
Oxide fraction reaches 0.30 (rough marker)
  at phi = 478 for the example's Si content
  at N_0 = 3.69 at.% for the example's phi
Sizes of neglected effects
  oxide blocks area: alpha = 1.5621, depth = 8.075 um
  oxygen transport doubled: alpha = 1.2843, depth = 12.968 um
  all fayalite, nu = 4: alpha = 1.9989, depth = 5.198 um
  rough solubility product = 1.0e-21
  dissolved O at front / N_s = 0.19 %
  dissolved Si at front / N_0 = 0.29 %
  zone swelling = 4.29 % by volume
  sqrt(D_Si t) = 6.00 um, half sheet = 150 um
  relative Si loss at mid-sheet = 1.9e-69
every check passed
```
